# Cancelled Ridges in the Anisotropic Kuramoto–Sivashinsky Equation

## The decision: which cell, and which terms

Before simulating an ion-eroded surface with the anisotropic Kuramoto–Sivashinsky equation, one must choose the periodic cell and decide whether quadratic slope terms are enough to stop the growth. If the two slope coefficients have opposite signs, there is a direction in which the quadratic terms vanish. A cell that admits an unstable ridge in that direction has solutions that grow without bound, and higher-order terms are then needed. A cell that excludes it may hide the problem.

## Equation and conventions

Let \(h(x,y,t)\) be the surface height, with \(x\) along the horizontal projection of the beam. In a frame that follows the mean recession and the uniform lateral drift,

\[
h_t=\nu_xh_{xx}+\nu_yh_{yy}+\frac{\lambda_x}{2}h_x^2+\frac{\lambda_y}{2}h_y^2-K(\nabla^2)^2h ,\qquad K>0 .
\]

Subscripts on \(h\) denote derivatives. A negative \(\nu\) is destabilizing. The equation is classical and holds for small slopes and for wavelengths long compared with the ion range. We assume \(\lambda_x\lambda_y<0\).

## A ridge without a quadratic term

Take \(h=f(\xi,t)\) with \(\xi=x\cos\phi+y\sin\phi\). The angle \(\phi\) belongs to the wavevector; the crests run perpendicular to it. The chain rule gives

\[
h_x=\cos\phi\,f_\xi,\quad h_y=\sin\phi\,f_\xi,\quad h_{xx}=\cos^2\!\phi\,f_{\xi\xi},\quad h_{yy}=\sin^2\!\phi\,f_{\xi\xi}.
\]

Since \(\nabla^2h=f_{\xi\xi}\), the smoothing term is \(-Kf_{\xi\xi\xi\xi}\). Hence

\[
f_t=\nu_\phi f_{\xi\xi}+\frac{\lambda_\phi}{2}f_\xi^2-Kf_{\xi\xi\xi\xi},
\]
\[
\nu_\phi=\nu_x\cos^2\!\phi+\nu_y\sin^2\!\phi,\qquad
\lambda_\phi=\lambda_x\cos^2\!\phi+\lambda_y\sin^2\!\phi .
\]

For a ridge that is not flat, the quadratic term vanishes if and only if \(\lambda_\phi=0\). Dividing by \(\lambda_y\cos^2\phi\),

\[
\boxed{\tan^2\phi=-\lambda_x/\lambda_y}
\]

The angle is real because the signs are opposite. The profile \(f\) was never specified, so within this equation every such ridge evolves linearly, whatever its amplitude.

From \(\cos^2\phi=1/(1+\tan^2\phi)\),

\[
\cos^2\phi=\frac{\lambda_y}{\lambda_y-\lambda_x},\qquad
\sin^2\phi=\frac{-\lambda_x}{\lambda_y-\lambda_x},\qquad
\nu_c=\frac{\nu_x\lambda_y-\nu_y\lambda_x}{\lambda_y-\lambda_x},
\]

where \(\nu_c\) is \(\nu_\phi\) at the cancellation angle. A mode \(f\propto e^{Rt}\cos k\xi\) has

\[
R(k)=-\nu_ck^2-Kk^4 .
\]

It grows only if \(\nu_c<0\) and \(0<k^2<|\nu_c|/K\). Opposite signs of \(\lambda\) are therefore not sufficient. Setting \(dR/d(k^2)=|\nu_c|-2Kk^2=0\) gives the fastest mode:

\[
k_*^2=\frac{|\nu_c|}{2K},\qquad
R_*=\frac{|\nu_c|^2}{2K}-\frac{|\nu_c|^2}{4K}=\frac{\nu_c^2}{4K}.
\]

The signs of \(\nu_x\) and \(\nu_y\) matter. If both are positive, their weighted average \(\nu_c\) is positive and the ridge decays. If both are negative, \(\nu_c\) is negative too. If \(\nu_y<0<\nu_x\), growth requires \(\nu_x\cos^2\phi<|\nu_y|\sin^2\phi\), that is, \(-\lambda_x/\lambda_y>\nu_x/|\nu_y|\). If \(\nu_x<0<\nu_y\), it requires \(|\nu_x|\cos^2\!\phi>\nu_y\sin^2\!\phi\), that is, \(-\lambda_x/\lambda_y<|\nu_x|/\nu_y\).

Because \(\nu_\phi\) is a weighted average, its lowest value lies on an axis. When \(\nu_x\ne\nu_y\), the cancelled ridge is thus never the fastest growing linear mode on an unbounded surface. In a small periodic cell, which admits only certain wavevectors, it can be. What distinguishes it is the absence of quadratic saturation.

## What the quadratic term does elsewhere

For \(\lambda_\phi\ne0\), keep two harmonics, \(f=A\cos\psi+B\cos2\psi\) with \(\psi=k\xi\). Then \(f_\xi=-kA\sin\psi-2kB\sin2\psi\), and the quadratic term contains

\[
\frac{\lambda_\phi}{2}k^2A^2\sin^2\psi\;\to\;-\frac{\lambda_\phi k^2A^2}{4}\cos2\psi,
\]
\[
2\lambda_\phi k^2AB\sin\psi\sin2\psi\;\to\;\lambda_\phi k^2AB\cos\psi .
\]

The constant part changes the mean height. With \(R_1=R(k)>0\) and \(R_2=R(2k)<0\), evaluated with \(\nu_\phi\), a steady state needs

\[
R_1+\lambda_\phi k^2B=0,\qquad R_2B-\frac{\lambda_\phi k^2A^2}{4}=0 .
\]

The second equation gives \(B=\lambda_\phi k^2A^2/(4R_2)\). Inserted into the first, it yields

\[
A_{\rm s}=\frac{2\sqrt{-R_1R_2}}{|\lambda_\phi|k^2}.
\]

Energy passes to a damped harmonic and the ridge saturates. The saturated amplitude diverges as \(\lambda_\phi\to0\).

A dimensionless test has \(\nu_x=-1\), \(\nu_y=-0.8\), \(K=1\), \(\lambda_x=2\), \(\lambda_y=-1\) and \(k=0.7\). Here \(\tan^2\phi=2\), \(\nu_c=-0.867\) and \(R=0.1846\). An initial amplitude of 2 should reach \(2e^{0.1846\times12}=18.3\) at \(t=12\), and integration of the two-dimensional equation gives 18.319. Changing only \(\lambda_y\) to \(+1\) makes \(\lambda_\phi=4/3\), and the amplitude ends at 1.964; longer runs started from 0.2 and from 6 both settle at 1.963. The two-harmonic estimate, with \(R_2=-2.143\), is 1.93.

## Two families do not superpose

Both \(+\phi\) and \(-\phi\) satisfy the condition. Let \(f\) be a ridge at \(+\phi\) and \(g\) one at \(-\phi\), with primes for derivatives along their own wavevectors. Then \(g_x=\cos\phi\,g'\) and \(g_y=-\sin\phi\,g'\). Each square cancels separately, but the cross term is

\[
\lambda_xf_xg_x+\lambda_yf_yg_y
=(\lambda_x\cos^2\phi-\lambda_y\sin^2\phi)f'g'
=2\lambda_x\cos^2\phi\,f'g',
\]

using \(\lambda_y\sin^2\phi=-\lambda_x\cos^2\phi\). Linear evolution holds for any sum of ridges within one family, not for a crossed pattern.

## Does a strong ridge survive disturbances?

Let \(\eta=-x\sin\phi+y\cos\phi\) run along the crests. Then \(h_x=\cos\phi\,h_\xi-\sin\phi\,h_\eta\) and \(h_y=\sin\phi\,h_\xi+\cos\phi\,h_\eta\). In the quadratic term the coefficient of \(h_\xi^2\) is \(\lambda_\phi/2=0\). The coefficients of \(h_\xi^2\) and \(h_\eta^2\) add up to \((\lambda_x+\lambda_y)/2\), so

\[
\frac{\lambda_x}{2}h_x^2+\frac{\lambda_y}{2}h_y^2
=\mu h_\xi h_\eta+\frac{\lambda_x+\lambda_y}{2}h_\eta^2,\qquad
\mu=(\lambda_y-\lambda_x)\sin\phi\cos\phi .
\]

The expressions for \(\sin^2\phi\) and \(\cos^2\phi\) give \(\mu^2=-\lambda_x\lambda_y\).

Put \(h=f(\xi,t)+g(\xi,\eta,t)\) with small \(g\). To first order, with \(\mathcal L\) the linear part of the equation,

\[
g_t=\mathcal Lg+\mu f_\xi g_\eta .
\]

The ridge carries the disturbance along the crests at a speed that varies with \(\xi\). This shear creates fine structure in \(\xi\), which \(K\) damps.

For \(g=e^{iq\eta}G(\xi,t)\), shear is weakest where \(f_\xi\) is extremal. If \(f\) is sinusoidal with maximum slope \(S\), then \(f_\xi\simeq\pm S(1-k^2\xi^2/2)\) there. The constant part is a uniform drift. At large \(S\) the fourth derivative dominates the other linear terms, leaving

\[
G_t\simeq-\left(Kp^4\pm ib\xi^2\right)G,\qquad p=-i\partial_\xi,\quad b=\tfrac12|\mu q|Sk^2 .
\]

Take the upper sign; the lower one gives the complex conjugate. In Fourier space \(\xi^2=-d^2/dp^2\). Substituting \(p=e^{i\pi/12}(b/K)^{1/6}u\) gives both terms the same phase:

\[
Kp^4-ib\frac{d^2}{dp^2}
=K^{1/3}b^{2/3}e^{i\pi/3}\left(u^4-\frac{d^2}{du^2}\right).
\]

The lowest level of the bracket is \(E_0=1.0604\). Since \(\cos(\pi/3)=1/2\), the slowest decay rate is

\[
\Gamma\simeq\frac{E_0}{2}K^{1/3}b^{2/3}\propto S^{2/3}.
\]

For the dimensionless coefficients above, \(q=k\sin\phi\cos\phi\) and the deliberately extreme slope \(S=10^7\), diagonalizing the full linear operator gives 0.995 of this rate.

At a more moderate ridge amplitude of 70, a disturbance made of three low modes, each of amplitude \(10^{-3}\), falls to 0.025 of its initial norm by \(t=2.4\). Without the ridge it grows to 1.47 times that norm.

The decay formula treats the ridge as frozen and needs large \(b\). At fixed \(S\) it does not cover disturbances with \(q\to0\), which a very wide cell admits. Nor does it show that random roughness must select a cancelled ridge.

## Slope coefficients from the sputter yield

Let \(J\) be the ion flux across the beam, \(\Omega\) the volume per atom, \(\theta\) the incidence angle from the mean normal, and \(Y(\theta)\) the yield in atoms per ion. Write \(s=\sin\theta\), \(c=\cos\theta\). The beam travels along \((s,0,-c)\). A plane with slopes \(p=h_x\), \(r=h_y\) receives \(J(c+sp)\) ions per unit horizontal area and time, so

\[
h_t=-J\Omega(c+sp)Y(\theta_{\rm loc}),\qquad
\cos\theta_{\rm loc}=\frac{c+sp}{\sqrt{1+p^2+r^2}} .
\]

For \(r=0\), \(\theta_{\rm loc}=\theta-\arctan p=\theta-p+O(p^3)\). The \(p^2\) part of \((c+sp)(Y-pY'+p^2Y''/2)\) is \(cY''/2-sY'\). For \(p=0\), \(\cos\theta_{\rm loc}\simeq c(1-r^2/2)\), so the angle increases by \((c/s)r^2/2\). Comparison with \(\lambda_xp^2/2\) and \(\lambda_yr^2/2\) gives

\[
\lambda_x=-J\Omega(cY''-2sY'),\qquad \lambda_y=-J\Omega\frac{c^2}{s}Y' .
\]

Reflection symmetry in \(y\) forbids a \(pr\) term.

## Curvature coefficients from the deposited energy

Assume that each ion leaves a spherical Gaussian energy cloud of width \(\sigma\), centred a distance \(a\) along the beam below its entry point, and that erosion is proportional to the energy reaching the surface. At a surface point taken as origin, with zero local slope,

\[
v\propto\int(c+sh_X)\exp\left[-\frac{(X+as)^2+Y_1^2+(h-ac)^2}{2\sigma^2}\right]dX\,dY_1 ,
\]

where \((X,Y_1)\) is the entry point. For a flat surface this is proportional to \(c\,e^{-a^2c^2/2\sigma^2}\). Since \(v=J\Omega cY\), and \(Y_0\) is the yield at normal incidence,

\[
Y=Y_0e^{\alpha s^2/2},\qquad \alpha=a^2/\sigma^2 .
\]

Now set \(h=\frac12(h_{xx}X^2+h_{yy}Y_1^2)\) and expand the exponential to first order, which gives the factor \(1+ach/\sigma^2\). The Gaussian averages are \(\langle X\rangle=-as\), \(\langle X^2\rangle=a^2s^2+\sigma^2\) and \(\langle Y_1^2\rangle=\sigma^2\). With \(G=J\Omega Y\),

\[
v=G\left[c-as^2h_{xx}+\frac{ac^2}{2}\big((1+\alpha s^2)h_{xx}+h_{yy}\big)\right].
\]

Because \(h_t=-v\), the erosive parts are

\[
\nu_x^{\rm er}=Ga\left[s^2-\frac{c^2}{2}(1+\alpha s^2)\right],\qquad
\nu_y^{\rm er}=-\frac{Gac^2}{2}.
\]

The yield has \(Y'=\alpha scY\) and \(Y''=[\alpha^2s^2c^2+\alpha(c^2-s^2)]Y\). Hence

\[
\lambda_x=G\alpha c(3s^2-c^2-\alpha s^2c^2),\qquad \lambda_y=-G\alpha c^3,
\]
\[
\tan^2\phi=3\tan^2\theta-1-\alpha s^2 .
\]

Cancellation exists in this model when the last expression is positive.

Ions also push atoms forward. Let \(\delta\) be the displacement summed over atoms, per ion. The surface current is \(J\delta\cos\theta_{\rm loc}\) times the tangential part of the beam direction, and \(h_t=-\Omega\nabla\!\cdot\mathbf j\). For an \(x\) tilt, \(j_x\simeq\frac12J\delta\sin(2\theta-2p)\), whose slope derivative is \(-J\delta\cos2\theta\). For a \(y\) tilt, the normal is approximately \((0,-r,1)\) and the tangential \(y\) component is \(-cr\), so \(j_y=-J\delta c^2r\). The additions are

\[
\nu_x^{\rm rec}=J\Omega\delta\cos2\theta,\qquad \nu_y^{\rm rec}=J\Omega\delta c^2 .
\]

## Example: oblique argon milling of amorphous HfO₂

Take rough values for 1000 eV ions: \(\theta=55^\circ\), \(J=10\) nm⁻² s⁻¹, \(Y_0=1\), \(a=2\) nm, \(\sigma=1\) nm, \(\delta=2\) atom nm/ion and \(K=0.5\) nm⁴/s. A density of 9.7 g/cm³ gives \(\Omega=0.0120\) nm³ per atom. This is close to the crystalline density and probably high for an amorphous film; with 9.0 g/cm³ and the other inputs unchanged, the growth rate of the cancelled ridge found below would be 16% higher. Then \(Y=e^{2\times0.671}=3.83\) and \(G=0.460\) nm/s.

The slope coefficients are \(\lambda_x=0.845\) and \(\lambda_y=-0.347\) nm/s, so

\[
\tan^2\phi=0.845/0.347=2.43,\qquad \phi=57.3^\circ .
\]

The unexpanded erosion integral, evaluated for a ridge of slope 0.01 and wavenumber 0.01 nm⁻¹, loses its quadratic mean-height shift at the same angle to within 0.01°. That is the long-wave limit; at the 26 nm wavelength found below, the shift vanishes at 56.7° instead.

Erosion and recoil together give, in nm²/s,

\[
\nu_x=0.060-0.082=-0.022,\qquad \nu_y=-0.151+0.079=-0.072,
\]
\[
\nu_c=0.291(-0.0224)+0.709(-0.0722)=-0.0577 .
\]

Therefore \(k_*=\sqrt{0.0577/1.0}=0.240\) nm⁻¹, the wavelength is 26 nm, and \(R_*=0.0577^2/2=1.66\times10^{-3}\) s⁻¹. One e-fold takes about 600 s, \(6.0\times10^{17}\) ions per cm² of beam cross-section (\(3.4\times10^{17}\) per cm² of surface) and about 160 nm of eroded depth. The best \(y\) ridge grows faster, at \(2.6\times10^{-3}\) s⁻¹. These rates use the long-wave coefficients; at the same wavenumbers, the unexpanded erosion integral gives \(1.69\times10^{-3}\) s⁻¹ for the cancelled ridge and \(2.41\times10^{-3}\) s⁻¹ for the \(y\) ridge.

The smallest rectangular cell with sides along \(x\) and \(y\) that holds this ridge measures \(26.16/\cos\phi=48\) nm by \(26.16/\sin\phi=31\) nm. This is the cell for the fastest cancelled ridge. Slower ones grow at any wavelength above \(26.16/\sqrt2=18.5\) nm, so a cell of the same shape still admits a growing ridge until its sides shrink to about 34 nm by 22 nm. A near miss matters too. One degree of misalignment leaves \(|\lambda_\phi|=0.019\) nm/s. At \(k_*\), \(R_2=-8R_1\), so the saturation formula gives a slope \(kA_{\rm s}=2\sqrt8\,R_*/(|\lambda_\phi|k_*)\approx2\), far outside the small-slope regime. Excluding the precise angle from the cell does not make the quadratic model safe.

Nor must the cancelled ridge win at small slopes. The quadratic equation was run in the 48 nm by 31 nm cell from a ridge of slope 0.01 and three other low modes: the lowest \(x\) mode, the lowest \(y\) mode and the mirror ridge at \(-\phi\). By the time a lone ridge would reach slope 0.16, this one reached 0.155 when each of the other modes began with a tenth of its height amplitude, but only 0.005 to 0.019, depending on the initial phases, when they began with the same amplitude. The strong suppression of disturbances seen in the dimensionless test needs steeper ridges than this example allows.

## Where the exponential law ends

The full erosion integral retains slope and gradient terms that the equation drops. Ridges were evolved with it from slope 0.01, keeping recoil and \(K\) linear. The cancelled ridge falls 10% below its exponential law at a maximum slope of 0.33, when it is 2.1 nm high from trough to crest; the profile is no longer sinusoidal, and its fundamental alone has slope \(kA=0.25\). The departure slopes below are also maximum slopes. The \(y\) ridge does so at slope 0.079. Each ridge had its own fastest wavelength; the process parameters were the same. With recoil kept linear, the cancelled ridge thus keeps its exponential growth to a maximum slope about four times larger, or about three times larger if only the fundamentals are compared (0.25 against 0.077). The recoil current is itself nonlinear in the slope, however. With the full current, measured along the surface, the 10% departures come at slopes 0.16 and 0.081, so the advantage shrinks to a factor of about two.

One surviving term is \(C f_\xi^3\), with \(C=-0.31\) nm/s. For a sinusoid its fundamental part is a quarter period out of phase with the height, so at first order it shifts the ridge rather than changing its amplitude. Which neglected term causes the 10% departure was not separated.

## The real process

These parameters are illustrative, not those of a measured HfO₂ process. The yield ratio of 3.8 between 55° and normal incidence is probably high; a factor nearer 2 is a rough expectation for solids. This matters for the result. If the ratio is lowered to 2 at \(Y_0=1\), either by reducing \(a\) to 1.44 nm or by widening \(\sigma\) to 1.39 nm, \(\nu_c\) becomes positive (0.020 or 0.011 nm²/s) and the cancelled ridge decays. The Gaussian model also lacks the fall of the yield near grazing incidence. With the example values, growth from slope 0.01 to 0.16 removes roughly 440 nm, so a gate dielectric a few nanometres thick would be gone long before.

The growth rate also depends strongly on the assumed recoil displacement. With the other parameters at their example values, \(\nu_c\) reaches zero at \(\delta=5.6\) atom nm/ion. Since \(R_*\propto(5.6-\delta)^2\), doubling \(\delta\) from 2 to 4 cuts the growth rate to about one fifth. Neither the yield ratio nor \(\delta\) is known well enough here to decide whether these ridges grow on HfO₂.

If the surface lost heat only by black-body radiation from one face to surroundings at 293 K, the beam would warm it to about 390 K; any resulting change of \(K\) is omitted. Preferential loss of oxygen, redeposition and shot noise are also omitted and have not been sized. The remaining values are in the numerical output.

## Numbers as computed

```
Dimensionless tests
Test nu_x: -1
Test nu_y: -0.8
Test lambda_x: 2
Test lambda_y: -1
Test K: 1
Test wave number: 0.7
Test duration: 12
Initial ridge amplitude: 2
Exponential-law amplitude: 18.319
Cancelled-ridge amplitude: 18.319
Equal-sign control amplitude: 1.964
Disturbance ratio with strong ridge: 0.024865
Disturbance ratio without ridge: 1.4666
Quartic level E0: 1.0604
Frozen decay, matrix / formula: 0.99542
Rough HfO2 milling example
Ion energy: 1000 eV
Incidence angle: 55 deg
Ion flux: 10 nm^-2 s^-1
Normal yield: 1 atoms/ion
Energy depth: 2 nm
Energy width: 1 nm
Recoil displacement: 2 atom nm/ion
Smoothing K: 0.5 nm^4/s
Mass density: 9.7 g/cm^3
Atomic volume: 0.012011 nm^3
Yield at incidence angle: 3.8268 atoms/ion
lambda_x: 0.84472 nm/s
lambda_y: -0.34694 nm/s
nu_x including recoil: -0.022405 nm^2/s
nu_y including recoil: -0.072186 nm^2/s
Cancellation angle: 57.345 deg
Angle from erosion integral: 57.346 deg
nu_c: -0.057693 nm^2/s
Fastest cancelled wavelength: 26.159 nm
Cancelled growth rate: 0.0016642 s^-1
Best x-ridge growth rate: 0.00025098 s^-1
Best y-ridge growth rate: 0.0026054 s^-1
Cancelled e-fold time: 600.88 s
Fluence per e-fold: 6.0088e+17 ions/cm^2
Depth eroded per e-fold: 158.42 nm
Limits (stop: 10% departure or slope 0.6)
Full-integral growth rate: 0.001691 s^-1
Cancelled stop slope: 0.32605
Cancelled stop height: 2.1233 nm peak-to-valley
Cancelled amplitude / exponential: 0.89989
Mesh and time-step slope shift: 0.00027685
Uncancelled y-ridge stop slope: 0.078964
Uncancelled amplitude / exponential: 0.89996
Cubic slope coefficient: -0.30883 nm/s
Recoil limit for growth: 5.5944 atom nm/ion
Residual lambda per degree: 0.018897 nm/s
Shadowing slope estimate: 1.2977
Uncooled surface estimate: 391.85 K
```
